# Breakdown of curved junctions: two derivations

**Lecturer:** A p⁺ region is diffused through a window into n-type silicon. Below the window the junction is plane. We model its edge as part of a cylinder and its corner as part of a sphere, both with radius $r_j$ equal to the junction depth. The question is how far the breakdown voltage falls below that of the plane junction.

**Student:** Before any algebra, what are you putting in?

**Lecturer:** These premises and conventions:

- The donor density $N$ is uniform, and the n side is fully depleted from the junction out to a sharp edge, with no field beyond it.
- The p⁺ side acts as a conductor, so the whole voltage drops on the n side.
- In the curved parts the field is radial. $F$ is its magnitude, and $r$ is measured from the axis or centre, with the p⁺ region at $r<r_j$ and the depletion edge at $r_d$.
- Electrons and holes share one local ionisation coefficient, $\alpha=AF^7$.
- $V$ is the total potential drop, meaning the applied reverse bias plus the built-in potential.

I write $G=qN/\varepsilon$ for the field gradient of the plane junction.

## First derivation: currents and Poisson's equation

**Student:** I know the rule $\int\alpha\,dr=1$ for a plane diode. In a cylinder the area grows with $r$. Shouldn't the integrand carry a factor $r$?

**Lecturer:** Work with total currents through the surface at $r$, and the area drops out. Donor charge is positive, so the field points inward, electrons drift outward and holes drift inward. Let $I_n(r)$ and $I_p(r)$ be the magnitudes of their currents. In steady state $I=I_n+I_p$ does not depend on $r$. Each carrier creates $\alpha\,dr$ pairs in a step $dr$, so

$$\frac{dI_n}{dr}=\alpha(I_n+I_p)=\alpha I .$$

Let a small electron current $I_{n0}$ enter at $r_j$ and a small hole current $I_{p0}$ enter at $r_d$. Then $I_n(r_j)=I_{n0}$ and $I_n(r_d)=I-I_{p0}$. Integration gives

$$I=\frac{I_{n0}+I_{p0}}{1-\int_{r_j}^{r_d}\alpha\,dr}.$$

The current diverges when the integral reaches 1, in all three geometries.

**Student:** Then do the plane first, so that I have a reference.

**Lecturer:** With $x$ the distance from the junction and $W$ the depletion width at breakdown, $F=G(W-x)$. The condition is

$$A G^7\int_0^W (W-x)^7dx=\frac{A F_{pp}^7W}{8}=1,\qquad F_{pp}=GW,\qquad V_{pp}=\tfrac12GW^2 .$$

Here $F_{pp}$ is the critical field and $V_{pp}$ the breakdown voltage of the plane junction. The curvature parameter is $h=r_j/W$.

For the curved parts Poisson's equation reads

$$\frac1r\frac{d(rF)}{dr}=-G\quad\text{(cylinder)},\qquad \frac1{r^2}\frac{d(r^2F)}{dr}=-G\quad\text{(sphere)}.$$

With $F(r_d)=0$ the solutions are

$$F_{cyl}=\frac{G}{2}\,\frac{r_d^2-r^2}{r},\qquad F_{sph}=\frac{G}{3}\,\frac{r_d^3-r^3}{r^2}.$$

**Student:** Put those to the seventh power and integrate, and you won't get a tidy formula for $r_d$.

**Lecturer:** So one more premise enters. Let $F_c$ be the field at $r_j$. The cylinder field can be rewritten as

$$F_{cyl}=\frac{F_cr_j}{r}-\frac G2\,\frac{r^2-r_j^2}{r}.$$

The second term vanishes at the junction. I drop it inside the ionisation integral and let the remaining $1/r$ tail run to infinity. In the sphere the same step leaves $F_cr_j^2/r^2$. I call this the tail premise. It gives

$$AF_c^7\int_{r_j}^{\infty}\left(\frac{r_j}{r}\right)^{7}dr=\frac{AF_c^7r_j}{6}=1,\qquad
AF_c^7\int_{r_j}^{\infty}\left(\frac{r_j}{r}\right)^{14}dr=\frac{AF_c^7r_j}{13}=1 .$$

Dividing by the plane condition, we find

$$\frac{F_{c,cyl}}{F_{pp}}=\left(\frac{3}{4h}\right)^{1/7},\qquad \frac{F_{c,sph}}{F_{pp}}=\left(\frac{13}{8h}\right)^{1/7}.$$

**Student:** For small $h$ both ratios exceed 1. The curved junction tolerates a higher field, and you want me to believe that it breaks down earlier?

**Lecturer:** Field and voltage are different quantities. Each condition has the form $AF_c^7\times(\text{length})=1$, with length $W/8$, $r_j/6$ or $r_j/13$. A shorter length requires a higher critical field. But the voltage is the integral of the field, and at $r=2r_j$ the tail is already down to half of $F_c$ in the cylinder and a quarter in the sphere. Which effect wins is decided by the integral, so let us do it.

The voltage uses the full field, with no tail premise:

$$V_{cyl}=\int_{r_j}^{r_d}F_{cyl}\,dr=G\left[\frac{r_d^2}{2}\ln\frac{r_d}{r_j}-\frac{r_d^2-r_j^2}{4}\right],$$

$$V_{sph}=\int_{r_j}^{r_d}F_{sph}\,dr=G\left[\frac{r_d^3-r_j^3}{3r_j}-\frac{r_d^2-r_j^2}{2}\right].$$

The critical field fixes the edge. Setting $r=r_j$ in the full fields and writing $\rho=r_d/W$, we have

$$\rho_{cyl}^2=h^2+2h\frac{F_{c,cyl}}{F_{pp}}=h^2+2c\,h^{6/7},\qquad c=\left(\tfrac34\right)^{1/7},$$

$$\rho_{sph}^3=h^3+3h^2\frac{F_{c,sph}}{F_{pp}}=h^3+3s\,h^{13/7},\qquad s=\left(\tfrac{13}{8}\right)^{1/7}.$$

Numerically $c$ is 0.9597 and $s$ is 1.072. Division of the voltages by $V_{pp}=GW^2/2$ gives

$$\frac{V_{cyl}}{V_{pp}}=\rho_{cyl}^2\ln\frac{\rho_{cyl}}{h}-\frac{\rho_{cyl}^2-h^2}{2},\qquad
\frac{V_{sph}}{V_{pp}}=\frac{2(\rho_{sph}^3-h^3)}{3h}-\rho_{sph}^2+h^2 .$$

Inserting the edges, we reach the result:

$$\boxed{\frac{V_{cyl}}{V_{pp}}=\frac12\left(h^2+2c\,h^{6/7}\right)\ln\left(1+2c\,h^{-8/7}\right)-c\,h^{6/7}}$$

$$\boxed{\frac{V_{sph}}{V_{pp}}=h^2+2s\,h^{6/7}-\left(h^3+3s\,h^{13/7}\right)^{2/3}}$$

## Second derivation: counting offspring and stacking charge

**Student:** One slip in a differential equation would carry through to both boxes. Can you get there without solving for the currents or integrating the field profile?

**Lecturer:** Yes. Treat the avalanche as a family tree. A pair is born at radius $r$. Its electron travels from $r$ to $r_d$ and its hole from $r$ to $r_j$. Together they cover the depletion region once, so their expected number of offspring pairs is

$$m=\int_{r_j}^{r_d}\alpha\,dr,$$

whatever the birthplace. If the carriers act independently, generation $g$ contains $m^g$ pairs on average. The expected family size is $1+m+m^2+\dots$, which equals $1/(1-m)$ for $m<1$ and diverges at $m=1$.

**Student:** That is the same integral again.

**Lecturer:** It is the same threshold, obtained from a different argument. I also evaluate it differently, by asking how much of the path lies above a given field. Let $\ell(f)$ be the length over which $F>f$. Since $AF^7=\int_0^F7Af^6\,df$, exchanging the order of integration gives

$$m=\int_0^{F_{max}}7Af^6\,\ell(f)\,df ,$$

where $F_{max}$ is the field at the junction.

In the plane junction the field falls by $G$ per unit length, so $\ell=(F_{pp}-f)/G$ and

$$m=\frac{7A}{G}F_{pp}^8\left(\frac17-\frac18\right)=\frac{AF_{pp}^8}{8G}=\frac{AF_{pp}^7W}{8}.$$

For the curved parts I use Gauss's law near the junction and ignore the donor charge passed on the way. This is the tail premise in another form: the flux is conserved, so $Fr$ is constant in the cylinder and $Fr^2$ in the sphere. The lengths are

$$\ell_{cyl}=r_j\left(\frac{F_c}{f}-1\right),\qquad \ell_{sph}=r_j\left(\sqrt{\frac{F_c}{f}}-1\right).$$

The offspring numbers follow:

$$m_{cyl}=7AF_c^7r_j\left(\frac16-\frac17\right)=\frac{AF_c^7r_j}{6},\qquad
m_{sph}=7AF_c^7r_j\left(\frac2{13}-\frac17\right)=\frac{AF_c^7r_j}{13}.$$

Setting each $m$ to 1 and dividing by the plane condition gives the factors $(3/(4h))^{1/7}$ and $(13/(8h))^{1/7}$.

**Student:** And the voltage? You promised not to integrate the field profile.

**Lecturer:** I build the depletion region shell by shell. Suppose its edge has reached $r$ and moves out by $dr$. The new donor shell is balanced by an equal negative charge on the p⁺ surface. This pair of charges forms a capacitor, with extra field between $r_j$ and $r$ and none outside. At a radius $r'$ in between, the extra field is $Gr\,dr/r'$ in the cylinder and $Gr^2dr/r'^2$ in the sphere. The extra voltages are therefore

$$dV_{cyl}=G\,r\ln\frac r{r_j}\,dr,\qquad dV_{sph}=G\,r^2\left(\frac1{r_j}-\frac1r\right)dr .$$

Adding shells from $r_j$ to $r_d$, we get

$$V_{cyl}=G\left[\frac{r_d^2}{2}\ln\frac{r_d}{r_j}-\frac{r_d^2-r_j^2}{4}\right],\qquad
V_{sph}=G\left[\frac{r_d^3-r_j^3}{3r_j}-\frac{r_d^2-r_j^2}{2}\right].$$

The same shells add up the junction field. Setting $r'=r_j$ and summing gives

$$F_{c,cyl}=\frac{G(r_d^2-r_j^2)}{2r_j},\qquad F_{c,sph}=\frac{G(r_d^3-r_j^3)}{3r_j^2}.$$

In units of $W$, with the critical fields just found, these say

$$\rho_{cyl}^2-h^2=2c\,h^{6/7},\qquad \rho_{sph}^3-h^3=3s\,h^{13/7}.$$

For the cylinder, $V_{cyl}/V_{pp}=\tfrac12\rho_{cyl}^2\ln(\rho_{cyl}^2/h^2)-\tfrac12(\rho_{cyl}^2-h^2)$. The logarithm's argument is $1+2c\,h^{-8/7}$ and the last term is $c\,h^{6/7}$, which is the first box. For the sphere, the term $2(\rho_{sph}^3-h^3)/(3h)$ is $2s\,h^{6/7}$. Adding $h^2-\rho_{sph}^2$ gives the second box.

## A diffused junction in numbers

**Student:** Try it on a junction with depth 3 µm and donor density 10¹⁵ cm⁻³.

**Lecturer:** For silicon I take the compiled static dielectric constant 11.7 at 300 K (Ioffe Institute). For the ionisation law I assume $\alpha=$ 250 cm⁻¹ at a field of 2 × 10⁵ V/cm, which fixes $A$. The voltages below belong to this model, not to silicon as measured.

Let $\alpha_0$ and $F_0$ be the assumed pair and $L_0=F_0/G$. The plane condition becomes

$$W=L_0\left(\frac{8}{\alpha_0L_0}\right)^{1/8}.$$

This gives $W=$ 19.3 µm and $h=$ 0.155.

| Junction | Critical field (V/cm) | Depleted thickness (µm) | $V/V_{pp}$ | $V$ (V) |
|---|---|---|---|---|
| plane | 2.99 × 10⁵ | 19.3 | 1 | 288 |
| cylinder | 3.74 × 10⁵ | 9.41 | 0.392 | 113 |
| sphere | 4.18 × 10⁵ | 6.11 | 0.236 | 68.1 |

The critical field rises from plane to cylinder to sphere, while the voltage falls. In this model the corner sets the breakdown voltage if the junction has spherical corners. If it has cylindrical edges but no corners, the edge sets it.

**Student:** I still distrust the tail premise. You threw away part of the field and then integrated to infinity.

**Lecturer:** Both steps push the same way. At equal $F_c$ the full field lies below the tail everywhere beyond $r_j$, and it stops at $r_d$. The full ionisation integral is therefore below 1 at our critical field. At fixed $r$ the full field grows with $r_d$, so the integral and the voltage both grow with $r_d$. The full-field model must go to a higher voltage to break down, and the boxed formulas are lower bounds for it.

**Student:** A lower bound could be far too low.

**Lecturer:** Then bracket it. In units of $W$ and $F_{pp}$ the full integrals are

$$8\int_h^{\rho}\left(\frac{\rho^2-u^2}{2u}\right)^7du,\qquad 8\int_h^{\rho}\left(\frac{\rho^3-u^3}{3u^2}\right)^7du .$$

At the boxed thresholds they equal 0.832 for the cylinder and 0.929 for the sphere. Now multiply both critical fields by 1.05 and recompute the edges. The integrals become 1.18 and 1.31, both above 1. The full-field cylinder therefore breaks down between 113 V and 121 V, and the full-field sphere between 68.1 V and 72.3 V.

**Student:** Now let $r_j$ grow without limit. The edge flattens, so your ratio had better tend to 1.

**Lecturer:** It does not. With $y=2c\,h^{-8/7}$ the cylinder formula is

$$\frac{V_{cyl}}{V_{pp}}=\frac{h^2}{2}\left[(1+y)\ln(1+y)-y\right].$$

For small $y$ the bracket tends to $y^2/2$, and the ratio tends to $c^2h^{-2/7}=(3/(4h))^{2/7}$. For the sphere, $z=s\,h^{-8/7}$ gives $h^2[1+2z-(1+3z)^{2/3}]$, which tends to $h^2z^2=(13/(8h))^{2/7}$. Both go to zero as $h$ grows.

The full fields behave as you expect. At fixed distance $x$ from the junction and fixed depleted thickness $w$, they tend to $G(w-x)$, the plane profile. The fault lies in the tail premise: a field that falls over a distance of order $r_j$ replaces one that ends after $w$. The boxed formulas belong to $h$ small enough for the tail to represent the ionising part of the field.

## What each route assumes

**Student:** So which premises do the two routes share, and which could I drop by choosing one of them?

**Lecturer:** Both share the list we started with, and both use the tail premise for the threshold but not for the voltage. Agreement between them checks the algebra and leaves those premises untested.

The first route also assumes:

- a steady state, with total current independent of $r$;
- small primary currents entering at the two boundaries, and no generation inside except impact ionisation;
- Poisson's equation with zero field at $r_d$.

The second route also assumes:

- carriers that ionise independently, so that mean offspring numbers multiply from one generation to the next;
- a field that decreases steadily away from the junction, which gives the simple form of $\ell(f)$;
- linear electrostatics, so that the fields of successive shells add.

The second route needs no steady current, since it follows the descendants of one pair. The first needs no statement about independent families, since it balances average currents.